**Symmetric rectification and inverse spin Hall voltage at ferromagnetic resonance**

For an in-plane microwave field across a ferromagnet/heavy-metal strip, the dc voltage is $\sin\phi\cos^2\phi\,[(K+Q\sin\psi)L-Q\cos\psi\,D]$. Here $\phi$ is the angle of the magnetization from the strip axis, $\psi$ the lag of the field behind the current, $K$ and $Q$ the inverse spin Hall and rectification amplitudes, and $L$ and $D$ the symmetric and dispersive Lorentzians. The program integrates the full nonlinear Landau–Lifshitz–Gilbert equation and averages the voltages from their definitions. It asserts that the fitted symmetric amplitudes agree with the derived formulas for three drive directions, and the dispersive rectification amplitudes for the drives across the strip and out of plane, within 2 percent of the relevant amplitude scale. It also asserts the reversal parities, the power scaling, the angular separation for a drive along the strip, and the planar Hall signal that defeats a measurement at 90 degrees. A finite-difference solution tests the spin-diffusion factor. For the permalloy/platinum example, a true spin Hall angle of 0.08 appears as 0.011 or 0.149 in two nearly symmetric spectra that differ only in phase.

## Verification by program

```python
"""
Result under test: in a ferromagnet/heavy-metal strip at resonance the dc voltage
for a microwave field along y (in plane, across the strip) is
   V = sin(phi) cos(phi)^2 * [ (K + Q sin(psi)) L - Q cos(psi) D ]
K: inverse spin Hall (ISHE) amplitude; Q: rectification amplitude.
L, D: symmetric and dispersive Lorentzians in the static field.
phi: angle of magnetization from strip axis x; psi: lag of field behind current.
Thus rectification is purely symmetric at psi = +-90 degrees.
Reference side: time integration of the full nonlinear LLG equation, with
voltages averaged from their definitions. Magnetic fields are in tesla.
"""
import numpy as np
from scipy import constants as sc

# Rough typical parameters of a permalloy/platinum strip on oxidized silicon
freq, g_factor, M, alpha = 9e9, 2.1, 1.0, 0.012      # M = mu0*Ms
t_F, t_N, length, width = 10e-9, 10e-9, 400e-6, 10e-6
rho_F, rho_N, amr = 45e-8, 25e-8, 0.015
theta, lam, g_mix = 0.08, 1.5e-9, 2e19               # g_mix includes backflow
b, I0 = 0.05e-3, 20e-6                               # peak amplitudes

omega = 2*np.pi*freq
gamma = g_factor*sc.physical_constants["Bohr magneton"][0]/sc.hbar
W = omega/gamma
Ms = M/sc.mu_0
G = t_N/rho_N + t_F/rho_F                            # sheet conductance
R_perp = length/(width*G)
R_par = length/(width*(t_N/rho_N + t_F/(rho_F*(1+amr))))
dR = R_par - R_perp

# Derived formulas
Br = (-M + np.sqrt(M*M + 4*W*W))/2
Gam = alpha*W
c = 2*Br + M
diffusion = lam*np.tanh(t_N/(2*lam))
ishe_factor = length*theta*diffusion*sc.e*g_mix/(2*np.pi*G)
K = ishe_factor*omega*W*(Br+M)*b**2/(c*Gam)**2
Q = I0*dR*b*(Br+M)/(c*Gam)
Qz = 0.5*I0*dR*W*b/(c*Gam)                           # out-of-plane drive
Kz = K*Br/(Br+M)

# Spin diffusion by finite differences: j'' = j/lam^2, j(0)=1, j(t_N)=0
n = 500
h = t_N/n
mat = (np.diag(np.full(n-1, -2/h**2 - 1/lam**2))
       + np.diag(np.full(n-2, 1/h**2), 1) + np.diag(np.full(n-2, 1/h**2), -1))
source = np.zeros(n-1)
source[0] = -1/h**2
integral = h*(0.5 + np.linalg.solve(mat, source).sum())
assert abs(integral/diffusion - 1) < 2e-3            # grid error of order h^2

# Full LLG integration; array axes: component, drive, angle, static field
degrees = np.array([20., 45., 70., 90., 135., 225.])
phi = np.radians(degrees)
x = np.linspace(-6*Gam, 6*Gam, 31)
direction = np.array([np.cos(phi), np.sin(phi), np.zeros_like(phi)])
B_static = direction[:, None, :, None]*(Br + x)[None, None, None, :]
# drives: 0 along y, 1 along x, 2 along z, 3 along y at half amplitude
drive = b*np.array([[0, 1, 0, 0], [1, 0, 0, 0.5], [0, 0, 1, 0]], float)
drive = drive[:, :, None, None]


def cross(p, q):
    return np.array([p[1]*q[2]-p[2]*q[1], p[2]*q[0]-p[0]*q[2],
                     p[0]*q[1]-p[1]*q[0]])


def llg(tau, m):
    field = B_static + drive*np.cos(tau)
    field[2] -= M*m[2]
    torque = cross(m, field)
    return -(torque + alpha*cross(m, torque))/(W*(1+alpha**2))


m = np.broadcast_to(direction[:, None, :, None], (3, 4, 6, 31)).copy()
steps, periods = 48, 120
dt = 2*np.pi/steps
long_c, long_s, hall_c, hall_s, pumped = [np.zeros((4, 6, 31)) for _ in range(5)]
for k in range(steps*periods):
    tau = k*dt
    k1 = llg(tau, m)
    if k >= steps*(periods-1):                       # average over last period
        cs, sn = np.cos(tau)/steps, np.sin(tau)/steps
        long_c += cs*m[0]**2
        long_s += sn*m[0]**2
        hall_c += cs*m[0]*m[1]
        hall_s += sn*m[0]*m[1]
        pumped += (m[2]*k1[0] - m[0]*k1[2])/steps
    k2 = llg(tau+dt/2, m+dt/2*k1)
    k3 = llg(tau+dt/2, m+dt/2*k2)
    k4 = llg(tau+dt, m+dt*k3)
    m = m + dt/6*(k1+2*k2+2*k3+k4)

V_ishe = ishe_factor*omega*pumped


def rectified(psi, cos_part=long_c, sin_part=long_s):
    return I0*dR*(cos_part*np.cos(psi) - sin_part*np.sin(psi))


L = Gam**2/(x**2+Gam**2)
D = x*Gam/(x**2+Gam**2)
basis = np.array([L, D, np.ones_like(x)]).T


def lineshape(V):
    coef = np.linalg.lstsq(basis, V.reshape(-1, len(x)).T, rcond=None)[0]
    return coef[0].reshape(V.shape[:-1]), coef[1].reshape(V.shape[:-1])


# Tolerance 2 percent: formulas drop terms of order linewidth/(2Br+M)
# (in the ISHE voltage for drive z also a dispersive part of order linewidth/Br)
# and the weak nonlinearity of the precession, both kept by the integration.
tol = 0.02
s, co = np.sin(phi), np.cos(phi)
S_i, A_i = lineshape(V_ishe)
assert np.max(abs(S_i[0] - K*s*co**2)) < tol*K
assert np.max(abs(A_i[0])) < tol*K
assert np.max(abs(S_i[1] - K*s**3)) < tol*K
assert np.max(abs(S_i[2] - Kz*s)) < tol*Kz
for psi in np.radians([-90, -40, 0, 30, 90]):
    S, A = lineshape(rectified(psi))
    assert np.max(abs(S[0] - Q*s*co**2*np.sin(psi))) < tol*Q
    assert np.max(abs(A[0] + Q*s*co**2*np.cos(psi))) < tol*Q
    assert np.max(abs(S[1] + Q*s**2*co*np.sin(psi))) < tol*Q
    assert np.max(abs(S[2] + Qz*np.sin(2*phi)*np.cos(psi))) < tol*Qz
    assert np.max(abs(A[2] + Qz*np.sin(2*phi)*np.sin(psi))) < tol*Qz

# Same curve shape, reversal parity and power scaling
quad = rectified(np.pi/2)
S_q, A_q = lineshape(quad)
shape_gap = np.max(abs(quad[0, 1]/quad[0, 1, 15] - V_ishe[0, 1]/V_ishe[0, 1, 15]))
assert shape_gap < tol
assert abs(S_q[0, 5]/S_q[0, 1] + 1) < tol and abs(S_i[0, 5]/S_i[0, 1] + 1) < tol
S_in = lineshape(rectified(0.0))[0]
parity_rect_z = S_in[2, 5]/S_in[2, 1]
parity_ishe_z = S_i[2, 5]/S_i[2, 1]
assert abs(parity_rect_z - 1) < tol and abs(parity_ishe_z + 1) < tol
power_ishe = S_i[3, 1]/S_i[0, 1]
power_rect = 0.5*S_q[3, 1]/S_q[0, 1]                 # current is halved as well
assert abs(power_ishe - 0.25) < 0.005 and abs(power_rect - 0.25) < 0.005

# Separation by angle for the drive along x, and its failure
angular = np.array([s**3, s**2*co]).T
fit = np.linalg.lstsq(angular, S_i[1] + S_q[1], rcond=None)[0]
theta_recovered = theta*fit[0]/K
assert abs(theta_recovered/theta - 1) < tol
assert abs(S_q[1, 3]) < 1e-3*Q
S_hall = lineshape(rectified(np.pi/2, hall_c, hall_s))[0][1, 3]
assert abs(S_hall + Q/2) < tol*Q

# Voltages added by some neglected effects, drive along y, phi = 45 degrees
geo = np.sin(np.pi/4)*np.cos(np.pi/4)**2
V45 = K*geo
b2 = b*np.cos(np.pi/4)
u45, w45 = b2*(Br+M)/(c*Gam), b2*W/(c*Gam)
I_N = I0*(t_N/rho_N)/G
b_DL = sc.hbar*theta*I_N/(width*t_N)/(2*sc.e*Ms*t_F)
V_torque = 0.5*I0*dR*W*b_DL*np.cos(np.pi/4)/(c*Gam)
b_own = sc.mu_0*I_N/(2*width)
V_own = Q*geo*b_own/b
I_ac = width*theta*diffusion*sc.e*g_mix/(2*np.pi)*omega*w45*np.cos(np.pi/4)
V_ac = 0.5*I_ac*dR*u45
heat = 0.5*omega*Ms*t_F*b2*u45                       # absorbed W/m^2
kappa_F, nernst, seebeck = 20., 1e-6, 20e-6          # rough upper-size values
kappa_ox, t_ox, kappa_si = 1.4, 300e-9, 150.
V_nernst = length*nernst*heat/kappa_F
warming = heat*(t_ox/kappa_ox + width/(np.pi*kappa_si)*np.log(4*length/width))
V_seebeck = seebeck*warming
tilt = np.degrees(t_F/width*M*0.5/Br)
skin = np.sqrt(2*rho_N/(sc.mu_0*omega))
d_alpha = gamma*sc.hbar*g_mix/(4*np.pi*Ms*t_F)
neglected = V_torque + V_own + V_ac + V_nernst + V_seebeck
assert neglected < 0.1*V45 and skin > 20*(t_F+t_N) and d_alpha < alpha

print(f"frequency {freq/1e9:.1f} GHz, g-factor {g_factor}, mu0*Ms {M:.1f} T")
print(f"damping {alpha}, of which spin pumping {d_alpha:.4f}")
print(f"thickness: permalloy {t_F*1e9:.0f} nm, platinum {t_N*1e9:.0f} nm")
print(f"strip length {length*1e6:.0f} um, width {width*1e6:.0f} um")
print(f"resistivity: permalloy {rho_F*1e8:.0f}, platinum {rho_N*1e8:.0f} uOhm cm")
print(f"permalloy resistance anisotropy {100*amr:.1f} percent")
print(f"spin Hall angle {theta}, spin diffusion length {lam*1e9:.1f} nm")
print(f"effective mixing conductance {g_mix:.1e} m^-2")
print(f"drive field {b*1e3:.3f} mT, stray current {I0*1e6:.0f} uA (peak)")
print(f"omega/gamma {W*1e3:.1f} mT, resonance field {Br*1e3:.1f} mT")
print(f"half width at half maximum {Gam*1e3:.2f} mT")
print(f"sheet conductance {G:.4f} S, strip resistance {R_perp:.0f} Ohm")
print(f"resistance change dR {dR:.2f} Ohm")
print(f"diffusion factor: formula {diffusion*1e9:.4f}, numeric {integral*1e9:.4f} nm")
print(f"at 45 deg: in-plane swing {np.degrees(u45):.3f} deg, out {np.degrees(w45):.3f} deg")
print(f"K {K*1e6:.3f} uV, Q {Q*1e6:.3f} uV, Q/K {Q/K:.3f}")
print(f"ISHE voltage at 45 deg: formula {V45*1e6:.3f}, LLG {S_i[0,1]*1e6:.3f} uV")
print(f"quadrature rectification: formula {Q*geo*1e6:.3f}, LLG {S_q[0,1]*1e6:.3f} uV")
print(f"stray current making Q equal K {I0*K/Q*1e6:.1f} uA")
print(f"quarter wavelength in vacuum {sc.c/(4*freq)*1e3:.1f} mm")
print("LLG total, drive y, 45 deg: psi, symmetric, dispersive, apparent angle")
for deg in (-90, -30, 0, 30, 90):
    S, A = lineshape(V_ishe + rectified(np.radians(deg)))
    print(f"  {deg:4d} deg {S[0,1]*1e6:7.3f} uV {A[0,1]*1e6:7.3f} uV "
          f"{theta*S[0,1]/V45:7.4f}")
print(f"largest gap of normalized curves {100*shape_gap:.2f} percent")
print("drive y, symmetric rectification/ISHE ratio at psi = 90 deg:")
for i in (0, 1, 2, 4, 5):
    print(f"  angle {degrees[i]:.0f} deg: {S_q[0,i]/S_i[0,i]:.3f}")
print(f"half field and current: ISHE x {power_ishe:.4f}, rectified x {power_rect:.4f}")
print(f"drive z, psi 0, 45 deg: rectified {S_in[2,1]*1e6:.4f} uV")
print(f"drive z, 45 deg: ISHE {S_i[2,1]*1e6:.4f} uV")
print(f"drive z reversal factor: rect {parity_rect_z:.3f}, ISHE {parity_ishe_z:.3f}")
print(f"drive x, angular fit: recovered spin Hall angle {theta_recovered:.4f}")
print(f"drive x, 90 deg: ISHE {S_i[1,3]*1e6:.3f} uV")
print(f"  rectified, current along x {abs(S_q[1,3])*1e6:.5f} uV")
print(f"  rectified, equal sheet current along y {S_hall*1e6:.3f} uV")
print("voltages added by some neglected effects, drive y, 45 deg, percent of ISHE:")
print(f"  spin Hall torque, upper size {100*V_torque/V45:.2f} (field {b_DL*1e6:.2f} uT)")
print(f"  own Oersted field, dispersive {100*V_own/V45:.2f} (field {b_own*1e6:.2f} uT)")
print(f"  rectified ac ISHE current, upper size {100*V_ac/V45:.2f}")
print(f"  upper sizes: anomalous Nernst {100*V_nernst/V45:.2f}, Seebeck {100*V_seebeck/V45:.2f}")
print(f"absorbed power {heat:.1f} W/m^2, warming {warming*1e6:.1f} uK")
print(f"shape-anisotropy tilt, rough size {tilt:.2f} deg, skin depth {skin*1e6:.2f} um")
print("checks complete")
```

Printed output:

```
frequency 9.0 GHz, g-factor 2.1, mu0*Ms 1.0 T
damping 0.012, of which spin pumping 0.0039
thickness: permalloy 10 nm, platinum 10 nm
strip length 400 um, width 10 um
resistivity: permalloy 45, platinum 25 uOhm cm
permalloy resistance anisotropy 1.5 percent
spin Hall angle 0.08, spin diffusion length 1.5 nm
effective mixing conductance 2.0e+19 m^-2
drive field 0.050 mT, stray current 20 uA (peak)
omega/gamma 306.2 mT, resonance field 86.3 mT
half width at half maximum 3.67 mT
sheet conductance 0.0622 S, strip resistance 643 Ohm
resistance change dR 3.41 Ohm
diffusion factor: formula 1.4962, numeric 1.4962 nm
at 45 deg: in-plane swing 0.511 deg, out 0.144 deg
K 0.994 uV, Q 0.860 uV, Q/K 0.865
ISHE voltage at 45 deg: formula 0.351, LLG 0.351 uV
quadrature rectification: formula 0.304, LLG 0.304 uV
stray current making Q equal K 23.1 uA
quarter wavelength in vacuum 8.3 mm
LLG total, drive y, 45 deg: psi, symmetric, dispersive, apparent angle
   -90 deg   0.047 uV  -0.001 uV  0.0108
   -30 deg   0.199 uV  -0.264 uV  0.0454
     0 deg   0.351 uV  -0.305 uV  0.0800
    30 deg   0.503 uV  -0.264 uV  0.1146
    90 deg   0.655 uV  -0.001 uV  0.1492
largest gap of normalized curves 0.14 percent
drive y, symmetric rectification/ISHE ratio at psi = 90 deg:
  angle 20 deg: 0.865
  angle 45 deg: 0.865
  angle 70 deg: 0.865
  angle 135 deg: 0.865
  angle 225 deg: 0.865
half field and current: ISHE x 0.2500, rectified x 0.2500
drive z, psi 0, 45 deg: rectified -0.1212 uV
drive z, 45 deg: ISHE 0.0559 uV
drive z reversal factor: rect 1.000, ISHE -1.000
drive x, angular fit: recovered spin Hall angle 0.0800
drive x, 90 deg: ISHE 0.994 uV
  rectified, current along x 0.00000 uV
  rectified, equal sheet current along y -0.430 uV
voltages added by some neglected effects, drive y, 45 deg, percent of ISHE:
  spin Hall torque, upper size 0.21 (field 0.43 uT)
  own Oersted field, dispersive 1.40 (field 0.81 uT)
  rectified ac ISHE current, upper size 0.27
  upper sizes: anomalous Nernst 0.40, Seebeck 0.13
absorbed power 70.9 W/m^2, warming 22.8 uK
shape-anisotropy tilt, rough size 0.33 deg, skin depth 2.65 um
checks complete
```
